# The Lamb-shift logarithm as a contact potential in second order: a program that tests the result

```python
# Result under test: the two-loop shift of an nS level contains
#   dE = m c^2 (alpha/pi)^2 (Z alpha)^6 n^-3 B63 L^3,  L = ln[(Z alpha)^-2],  B63 = -8/27,
# while a contact potential with its logarithm frozen at L gives -8/9.
# Coulomb units (c.u.): length a = hbar/(Z alpha m c), energy E_C = (Z alpha)^2 m c^2,
# H = p^2/2 - 1/r, psi0^2 = |psi(0)|^2 = 1/(pi n^3), k = photon energy.
# G'(r,0): reduced Green function 1/(E-H)'; dpsi = G'(r,0) psi0.
# S(k) = k <p (H-E)/(H-E+k) p>;  dS(k) = dS/dlambda under H -> H + lambda delta^3(r).
# kappa = 2 alpha/(3 pi m^2 c^2); contact strength per dk/k: c1 = 2 pi kappa (c.u.).
# Claims: G' = -1/(2 pi r) + ln(r)/pi + ..., dS = -4 psi0^2 sqrt(2k) - 2 psi0^2 ln k + ...,
# and the L^3 term of dE is that of 2 pi kappa^2 int^L (L-x) [dS + 4 psi0^2 sqrt(2k)] dx, x = ln k.
# The bracket is dS without its root term. The full dE also has power terms, among them one
# from the mass counterterm of the softer photon; they do not contribute to L^3.
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as cst
from scipy.linalg import solve_banded
from scipy.interpolate import CubicSpline
from scipy.special import gammainc, gammaincc
pi = np.pi
al, me, c, hb = cst.alpha, cst.m_e, cst.c, cst.hbar

# ---- kappa from the mode sum with explicit polarization vectors
ct, wt = np.polynomial.legendre.leggauss(8)
pvec = np.array([1.0, 2.0, 2.0]) / 3
pol = 0.0
for cth, w in zip(ct, wt):
    for ph in 2 * pi * np.arange(12) / 12:
        sth = np.sqrt(1 - cth**2)
        kh = np.array([sth * np.cos(ph), sth * np.sin(ph), cth])
        e1 = np.cross(kh, [0.0, 0.0, 1.0]); e1 /= np.linalg.norm(e1)
        e2 = np.cross(kh, e1)
        pol += w * (2 * pi / 12) * ((e1 @ pvec)**2 + (e2 @ pvec)**2)
kappa_modes = cst.e**2 / (2 * cst.epsilon_0 * me**2 * hb * c**3) * pol / (2 * pi)**3
kappa_SI = 2 * al / (3 * pi * me**2 * c**2)
assert abs(kappa_modes / kappa_SI - 1) < 1e-8
print(f"polarization sum averaged over angles = {pol/(4*pi):.6f}")

# ---- reduced Green function: symbolic solution against Whittaker function
rs, Lg = sp.symbols('r Lg', positive=True)
def reduced(n):
    lag = sp.expand(sp.assoc_laguerre(n - 1, 1, 2 * rs / n) / n)
    a0 = sp.Symbol('a0'); cs = sp.symbols('c0:%d' % (n + 1))
    P = -1 / rs + a0 * lag * sp.log(rs) + sum(cs[j] * rs**j for j in range(n + 1))
    res = (-(sp.diff(P, rs, 2) + 2 * sp.diff(P, rs) / rs) / 2 + sp.diff(P, rs) / n
           + P / (n * rs) - P / rs - sp.Rational(2, n**3) * lag)
    eqs = list(sp.Poly(sp.expand(res * rs**3).subs(sp.log(rs), Lg), rs, Lg).coeffs())
    beta = sp.Rational(2, n); orth = 0
    for (j, l), co in sp.Poly(sp.expand(rs**2 * lag * P).subs(sp.log(rs), Lg), rs, Lg).terms():
        base = sp.factorial(j) / beta**(j + 1)
        orth += co * base * ((sp.polygamma(0, j + 1) - sp.log(beta)) if l else 1)
    sol = sp.solve(eqs + [orth], [a0, *cs], dict=True)[0]
    sol = {s: sp.N(v, 25) for s, v in sol.items()}
    p0 = sp.N(1 / sp.sqrt(sp.pi * n**3), 25)
    psi = p0 * lag * sp.exp(-rs / n)
    dpsi = p0 / sp.N(2 * sp.pi, 25) * sp.exp(-rs / n) * P.subs(sol)
    f = lambda ex: sp.lambdify(rs, ex, 'numpy')
    return dict(a0=float(sol[a0]), c0=float(sol[cs[0]]), p0=float(p0), psi=f(psi),
                dpsi=f(dpsi), psi1=f(sp.diff(psi, rs)), dpsi1=f(sp.diff(dpsi, rs)))
mp.mp.dps = 40
def green(E, r):
    nu = 1 / mp.sqrt(-2 * E)
    return -mp.gamma(1 - nu) * mp.whitw(nu, mp.mpf(1) / 2, 2 * r / nu) / (2 * mp.pi * r)
def pole_split(n, r):
    E, d, r = -mp.mpf(1) / (2 * n * n), mp.mpf(10)**-12, mp.mpf(r)
    gp, gm = green(E + d, r), green(E - d, r)
    return (gp + gm) / 2, d * (gp - gm) / 2
state = {n: reduced(n) for n in (1, 2)}
for n in (1, 2):
    st = state[n]
    for r0 in (1e-3, 0.5, 3.0):
        gred, resid = pole_split(n, r0)
        assert abs(float(resid) - st['psi'](r0) * st['p0']) < 1e-12
        assert abs(float(gred) - st['dpsi'](r0) / st['p0']) < 1e-10
assert abs(state[1]['c0'] - (2 * np.euler_gamma + 2 * np.log(2) - 5)) < 1e-12
print(f"1S constant in dpsi bracket = {state[1]['c0']:.6f}")
glog = {}
for n in (1, 2, 3):
    reg = lambda r: pole_split(n, r)[0] + 1 / (2 * mp.pi * mp.mpf(r))
    glog[n] = float((reg(1e-6) - reg(1e-7)) / mp.log(mp.mpf(1e-6) / mp.mpf(1e-7)))
    assert abs(glog[n] * pi - 1) < 1e-4      # remainder of order r ln r
    print(f"n={n}: pi * (ln r coefficient of G') = {glog[n]*pi:.5f}")
B_frozen = (2 / 3)**2 * (2 * pi)**2 * state[1]['p0']**2 * glog[1] * (-0.5)
assert abs(B_frozen + 8 / 9) < 1e-4
print(f"frozen-log cubic coefficient = {B_frozen:.5f}  (-8/9 = {-8/9:.5f})")

# ---- hard photon on a dressed state acts as V''/2 plus a c-number (1D model)
def ladder(N):
    return np.diag(np.sqrt(np.arange(1.0, N)), 1)
def toy(g, lam, om=0.7, N=40, M=12):
    b = ladder(N + 6); x = (b + b.T) / np.sqrt(2); p = 1j * (b.T - b) / np.sqrt(2)
    aa = ladder(M + 2); A = aa + aa.T
    x2 = x @ x
    hp = ((p @ p).real / 2 + x2 / 2 + 0.1 * x2 @ x2
          + lam * (np.eye(N + 6) + 1.2 * x2) / 2)[:N, :N]
    hg = (g * g * A @ A / 2 + om * aa.T @ aa)[:M, :M]
    p, A = p[:N, :N], A[:M, :M]
    H = np.kron(hp, np.eye(M)) + np.kron(np.eye(N), hg) - g * np.kron(p, A)
    Pi = np.kron(p, np.eye(M)) - g * np.kron(np.eye(N), A)
    ev, U = np.linalg.eigh(H)
    w = np.abs(U.conj().T @ (Pi @ U[:, 0]))**2
    k2 = 1e6
    return ev[0], k2 * np.sum(w * (ev - ev[0]) / (ev - ev[0] + k2))
slope = lambda g: (toy(g, 1e-4)[0] - toy(g, -1e-4)[0]) / 2e-4
g = 0.3
mixed_photon = toy(g, 0)[1] - toy(0, 0)[1] - g * g * 0.7
mixed_potential = slope(g) - slope(0)
assert abs(mixed_potential) > 1e-3 and abs(mixed_photon - mixed_potential) < 2e-5
print(f"model mixed term: photon {mixed_photon:.5f}, potential {mixed_potential:.5f}")

# ---- P-wave resolvent by Numerov on x = ln r: (H-E+k)[g rhat] = src rhat
h = 0.004
x = np.arange(-40.0, np.log(100.0), h); r = np.exp(x)
def resolve(n, k, src):
    t = h * h / 12 * (2.25 - 2 * r + 2 * r * r * (k + 0.5 / n**2))
    s = -2 * r**2.5 * src
    rhs = h * h / 12 * (s[2:] + 10 * s[1:-1] + s[:-2])
    ti = t[1:-1]
    y = np.zeros_like(r)
    y[1:-1] = solve_banded((1, 1), np.array([1 - ti, -(2 + 10 * ti), 1 - ti]), rhs)
    return y / np.sqrt(r)
vol = lambda f: 4 * pi * h * np.sum(f * r**3)
for st in state.values():
    st['P'], st['P1'], st['D1'] = st['psi'](r), st['psi1'](r), st['dpsi1'](r)
s1 = state[1]; mid = (r > 1e-10) & (r < 10)
assert np.max(np.abs(resolve(1, 0, s1['P'] / r**2) + s1['P1'])[mid]) < 1e-8
assert np.max(np.abs(resolve(1, 0, s1['P1']) + r * s1['P'])[mid]) < 1e-8
def dS(n, k, D1=None, W=0.0, dE=None):
    st = state[n]
    D1 = st['D1'] if D1 is None else D1
    dE = st['p0']**2 if dE is None else dE
    chi = k * resolve(n, k, st['P'] / r**2)
    eta = k * resolve(n, k, st['P1'])
    return -2 * vol(D1 * chi) + vol((W - dE) * eta**2)
ks = np.geomspace(1e4, 1e8, 25); sq, ln = np.sqrt(ks), np.log(ks)
basis = np.array([sq, ln, 1 + 0 * ks, ln / sq, 1 / sq, ln**2 / ks, ln / ks, 1 / ks]).T
scale = np.abs(basis).max(axis=0)
for n in (1, 2):
    st = state[n]; p2 = st['p0']**2
    S = -vol(st['P1'] * 1e8 * resolve(n, 1e8, st['P'] / r**2))
    assert abs(S / (2 * pi * p2) - 1) < 1e-3   # remainder of order k^-1/2
    vals = np.array([dS(n, k) for k in ks])
    co = np.linalg.lstsq(basis / scale, vals, rcond=None)[0] / scale
    assert abs(co[0] / (-4 * np.sqrt(2) * p2) - 1) < 1e-6
    assert abs(co[1] / (-2 * p2) - 1) < 2e-3
    assert abs(co[1] / (2 * 2 * pi * p2 * glog[n] * (-0.5)) - 1) < 2e-3
    print(f"n={n}: S(k=1e8)/(2 pi psi0^2) = {S/(2*pi*p2):.5f}")
    print(f"n={n}: dS/psi0^2 = {co[0]/p2/np.sqrt(2):.5f} sqrt(2k) {co[1]/p2:+.4f} ln k {co[2]/p2:+.3f}")

# ---- smeared contact term exp(-r/rho)/(8 pi rho^3), 1S: change linear in rho
def dS_smeared(k, rho):
    W = np.exp(-r / rho) / (8 * pi * rho**3)
    dE = vol(W * s1['P']**2); be = 2 + 1 / rho
    I = dE / (4 * pi) * np.where(r < rho, gammainc(3, be * r) - gammainc(3, 2 * r),
                                 gammaincc(3, 2 * r) - gammaincc(3, be * r))
    u1 = 2 * I / (r * s1['P'])**2
    u = CubicSpline(x, r * u1).antiderivative()(x)
    u -= vol(u * s1['P']**2)
    return dS(1, k, s1['P'] * u1 + s1['P1'] * u, W, dE)
k0 = 1e4; ref = dS(1, k0)
d1, d2 = dS_smeared(k0, 1e-5) - ref, dS_smeared(k0, 2e-5) - ref
smear = d1 / (s1['p0']**2 * k0 * 1e-5)
assert abs(d2 / d1 - 2) < 0.05 and abs(smear / 12 - 1) < 0.1   # remainder ~ k^-1/2
print(f"smearing, k=1e4: change/(psi0^2 k rho) = {smear:.3f} at rho=1e-5")
print(f"smearing: change(2e-5)/change(1e-5) = {d2/d1:.4f}")

# ---- cubic coefficient from the integral over the computed dS, root term removed
xs = np.arange(-8.0, 22.26, 0.25)
D = np.array([dS(1, np.exp(v)) + 4 * s1['p0']**2 * np.sqrt(2 * np.exp(v)) for v in xs])
I2 = CubicSpline(xs, D).antiderivative(2)(np.array([19.0, 20.0, 21.0, 22.0]))
third = np.diff(I2, 3)[0]
B63 = (2 / 3)**2 * 2 * pi * third / 6
assert abs(B63 / (-8 / 27) - 1) < 1e-2      # remainder of order L exp(-L/2)
assert abs(B63 / B_frozen - 1 / 3) < 5e-3
print(f"third difference of integral, L=19..22 = {third:.5f}  (-2/pi = {-2/pi:.5f})")
print(f"B63 numerical = {B63:.5f}  (-8/27 = {-8/27:.5f})")
print(f"B63 / frozen-log value = {B63/B_frozen:.5f}")

# ---- worked example: hydrogen-like Si, point nucleus, infinite mass, SI units
Z = 14; za = Z * al
L = np.log(za**-2); a = hb / (za * me * c); EC = za**2 * me * c**2
c1 = kappa_modes * hb**2 / 2 * 4 * pi * za * hb * c
assert abs(c1 / (4 / 3 * al * za * hb**3 / (me**2 * c)) - 1) < 1e-8
print(f"alpha = {al:.9e},  m c^2 = {me*c**2:.6e} J")
print(f"Z = {Z},  Z alpha = {za:.6f},  L = {L:.5f},  L^3 = {L**3:.3f}")
print(f"a = {a:.5e} m,  hbar/(m c) = {hb/(me*c):.5e} m")
print(f"E_C = {EC:.5e} J")
print(f"kappa = {kappa_SI:.5e} kg^-2 m^-2 s^2;  in c.u. {2*al/(3*pi)*za**2:.5e}")
print(f"c1 = {c1:.5e} J m^3,  c1 L = {c1*L:.5e} J m^3")
gSI = me / (2 * pi * hb**2 * a)
print(f"m/(2 pi hbar^2 a) = {gSI:.5e} J^-1 m^-3")
unit = me * c**2 * (al / pi)**2 * za**6
print(f"m c^2 (alpha/pi)^2 (Z alpha)^6 = {unit:.5e} J")
for n in (1, 2):
    dens = state[n]['p0']**2 / a**3
    cubic = -c1**2 * dens * gSI * L**3 / 3
    numeric = kappa_modes**2 * (hb / a)**4 * EC * 2 * pi * third / 6 * L**3 / n**3
    assert abs(cubic / (unit * (-8 / 27) * L**3 / n**3) - 1) < 1e-7
    assert abs(numeric / cubic - 1) < 1e-2
    print(f"{n}S: |psi(0)|^2 = {dens:.5e} m^-3")
    print(f"{n}S: one-loop log term = {c1*L*dens:.5e} J")
    print(f"{n}S: frozen-log term = {-(c1*L)**2*dens*gSI*L:.5e} J")
    print(f"{n}S: B63 term = {cubic:.5e} J = h * {cubic/cst.h/1e9:.4f} GHz")
    print(f"{n}S: B63 term / one-loop log term = {cubic/(c1*L*dens):.4e}")
print(f"growth of L^3 when the cutoff is doubled = {((L+np.log(2))/L)**3:.4f}")
print("all tests passed")
```

Running it gives:

```
polarization sum averaged over angles = 0.666667
1S constant in dpsi bracket = -2.459274
n=1: pi * (ln r coefficient of G') = 1.00001
n=2: pi * (ln r coefficient of G') = 1.00001
n=3: pi * (ln r coefficient of G') = 1.00001
frozen-log cubic coefficient = -0.88889  (-8/9 = -0.88889)
model mixed term: photon -0.00365, potential -0.00365
n=1: S(k=1e8)/(2 pi psi0^2) = 0.99972
n=1: dS/psi0^2 = -4.00000 sqrt(2k) -2.0000 ln k -1.159
n=2: S(k=1e8)/(2 pi psi0^2) = 0.99972
n=2: dS/psi0^2 = -4.00000 sqrt(2k) -2.0000 ln k +1.319
smearing, k=1e4: change/(psi0^2 k rho) = 12.328 at rho=1e-5
smearing: change(2e-5)/change(1e-5) = 1.9962
third difference of integral, L=19..22 = -0.63724  (-2/pi = -0.63662)
B63 numerical = -0.29658  (-8/27 = -0.29630)
B63 / frozen-log value = 0.33366
alpha = 7.297352564e-03,  m c^2 = 8.187106e-14 J
Z = 14,  Z alpha = 0.102163,  L = 4.56237,  L^3 = 94.967
a = 3.77984e-12 m,  hbar/(m c) = 3.86159e-13 m
E_C = 8.54510e-16 J
kappa = 2.07637e+40 kg^-2 m^-2 s^2;  in c.u. 1.61626e-05
c1 = 4.68627e-54 J m^3,  c1 L = 2.13805e-53 J m^3
m/(2 pi hbar^2 a) = 3.44892e+48 J^-1 m^-3
m c^2 (alpha/pi)^2 (Z alpha)^6 = 5.02252e-25 J
1S: |psi(0)|^2 = 5.89428e+33 m^-3
1S: one-loop log term = 1.26023e-19 J
1S: frozen-log term = -4.23976e-23 J
1S: B63 term = -1.41325e-23 J = h * -21.3287 GHz
1S: B63 term / one-loop log term = -1.1214e-04
2S: |psi(0)|^2 = 7.36785e+32 m^-3
2S: one-loop log term = 1.57528e-20 J
2S: frozen-log term = -5.29970e-24 J
2S: B63 term = -1.76657e-24 J = h * -2.6661 GHz
2S: B63 term / one-loop log term = -1.1214e-04
growth of L^3 when the cutoff is doubled = 1.5285
all tests passed
```
